**Band inversion in HgTe and the zero-gap Hg(1−x)Cd(x)Te alloy**

The signed gap is E_g = E(Γ6) − E(Γ8), with values E_H for HgTe and E_C for CdTe, and linear interpolation puts its zero at x0 = −E_H/(E_C − E_H). The program solves free atoms in the local-density approximation with and without relativity, and asserts agreement with exact hydrogenlike Dirac energies and with separate molecular-code calculations on Zn. For a cation s level es coupled by V to an anion s level ea, it asserts the critical es, the slope of Γ6 with es, and a positive HgTe gap at four values of V once the 6s lowering is undone. It also compares the eight-band Kane matrix with the cubic dispersion law, the small-k masses, the sixfold level at x0 and the linear slope there. The output gives a Hg 6s lowering of 1.56 eV and x0 ≈ 0.16 for rough gaps of −0.3 and 1.6 eV. Applying only the atomic Cd-to-Hg s shift to CdTe leaves a positive gap of about 0.62 eV, so that shift alone does not invert the bands in this model. The printed lower bound on the HgTe gap with the 6s lowering undone holds while es lies above ea, which here means V below 9.7 eV.

## Program and output

```python
"""
Result under test: lowering the cation s level inverts Gamma6 and Gamma8,
and the alloy Hg(1-x)Cd(x)Te has zero gap at x0 = -E_H/(E_C - E_H).
E_H, E_C : signed gaps E(Gamma6)-E(Gamma8) of HgTe and CdTe (eV)
es, ea   : cation and anion s levels relative to Gamma8 (eV)
V        : cation-s/anion-s coupling at Gamma (eV)
Delta, P : spin-orbit splitting (eV) and Kane matrix element (eV Angstrom)
Atoms: spherical LDA (Slater exchange, VWN correlation), radial Dirac or
Schroedinger equation in even-tempered Gaussians, point nucleus, atomic units.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, block_diag
from scipy.optimize import brentq
from pyscf import gto, dft

HARTREE = const.physical_constants["Hartree energy in eV"][0]
C = 1.0 / const.fine_structure
STEP = 0.02
LOG_R = np.arange(np.log(1e-8), np.log(60.0), STEP)
R = np.exp(LOG_R)
WEIGHT = R * STEP
N_GAUSS = {0: 30, 1: 28, 2: 17, 3: 15}


@lru_cache(maxsize=None)
def radial_basis(l, kappa):
    """Large functions, their (d/dr + kappa/r) images, normalized images."""
    a = (0.02 * 2.2 ** np.arange(N_GAUSS[l]))[:, None]
    large = R ** (l + 1) * np.exp(-a * R ** 2)
    large /= np.sqrt((large ** 2) @ WEIGHT)[:, None]
    image = ((l + 1 + kappa) / R - 2 * a * R) * large
    small = image / np.sqrt((image ** 2) @ WEIGHT)[:, None]
    overlap = (large * WEIGHT) @ large.T
    overlap_small = (small * WEIGHT) @ small.T
    kinetic = 0.5 * (image * WEIGHT) @ image.T
    coupling = C * (image * WEIGHT) @ small.T
    return large, small, overlap, overlap_small, kinetic, coupling


def radial_states(l, kappa, potential, count, relativistic):
    large, small, s_l, s_s, kinetic, coupling = radial_basis(l, kappa)
    n = len(large)
    v_l = (large * (WEIGHT * potential)) @ large.T
    if not relativistic:
        energy, vec = eigh(kinetic + v_l, s_l)
        return energy[:count], (vec[:, :count].T @ large) ** 2
    v_s = (small * (WEIGHT * potential)) @ small.T
    h = np.block([[v_l, coupling], [coupling.T, v_s - 2 * C ** 2 * s_s]])
    energy, vec = eigh(h, block_diag(s_l, s_s))
    vec = vec[:, n:n + count]          # skip the n negative-energy states
    density = (vec[:n].T @ large) ** 2 + (vec[n:].T @ small) ** 2
    return energy[n:n + count], density


def atom_levels(charge, shells, relativistic):
    """Self-consistent LDA levels (hartree), keyed by kappa."""
    screening = (1 + charge ** (1 / 3) * R) ** 2
    potential = -(1 + (charge - 1) / screening) / R
    for _ in range(200):
        density, levels = np.zeros_like(R), {}
        for l, occupation in shells.items():
            kappas = [-l - 1] + ([l] if l and relativistic else [])
            for kappa in kappas:
                energy, orbital_density = radial_states(
                    l, kappa, potential, len(occupation), relativistic)
                share = abs(kappa) / (2 * l + 1) if relativistic else 1.0
                density += share * np.array(occupation) @ orbital_density
                levels[kappa] = energy
        inner = CubicSpline(LOG_R, density * R).antiderivative()(LOG_R)
        outer = CubicSpline(LOG_R, density).antiderivative()(LOG_R)
        rho = np.maximum(density / (4 * np.pi * R ** 2), 1e-30)
        v_xc = dft.libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[1][0]
        new = (-charge + inner) / R + outer[-1] - outer + np.ravel(v_xc)
        change = np.max(np.abs(R * (new - potential)))
        if change < 1e-5:
            assert abs(inner[-1] - charge) < 1e-4
            return levels
        potential = potential + 0.35 * (new - potential)
    raise AssertionError("atomic self-consistency not reached")


# Exact Dirac energies of a hydrogenlike ion; the tolerance allows for
# Gaussians at the weak singularity of a point nucleus.
for l, kappa, n_main in ((0, -1, 1), (0, -1, 2), (1, 1, 2), (1, -2, 2)):
    index = n_main - l - 1
    found = radial_states(l, kappa, -80 / R, index + 1, True)[0][index]
    gamma = np.sqrt(kappa ** 2 - (80 / C) ** 2)
    n_eff = n_main - abs(kappa) + gamma
    exact = C ** 2 * (1 / np.sqrt(1 + (80 / C / n_eff) ** 2) - 1)
    assert abs(found / exact - 1) < 3e-4, (kappa, n_main, found, exact)

ZN = {0: [2] * 4, 1: [6] * 2, 2: [10]}
CD = {0: [2] * 5, 1: [6] * 3, 2: [10] * 2}
HG = {0: [2] * 6, 1: [6] * 4, 2: [10] * 3, 3: [14]}
TE = {0: [2] * 5, 1: [6] * 3 + [4], 2: [10] * 2}
outer_s = {}
for name, charge, shells in (("Zn", 30, ZN), ("Cd", 48, CD), ("Hg", 80, HG)):
    for rel in (False, True):
        level = atom_levels(charge, shells, rel)[-1][-1]
        outer_s[name, rel] = level * HARTREE
te = atom_levels(52, TE, True)
te_s, te_p1, te_p3 = (te[k][-1] * HARTREE for k in (-1, 1, -2))

# Independent three-dimensional calculation of Zn, without and with
# scalar relativity. The second neglects relativistic changes of the
# electron repulsion, hence the looser tolerance on the lowering.
zn_basis = [[l, [start * 2.3 ** i, 1.0]]
            for l, start, count in ((0, 0.03, 20), (1, 0.05, 13), (2, 0.1, 9))
            for i in range(count)]
mol = gto.M(atom="Zn 0 0 0", basis={"Zn": zn_basis}, verbose=0)
zn_check = []
for rel in (False, True):
    mf = dft.RKS(mol)
    if rel:
        mf = mf.sfx2c1e()
    mf.xc = "lda,vwn"
    mf.kernel()
    assert mf.converged
    zn_check.append(mf.mo_energy[14] * HARTREE)
zn_drop = outer_s["Zn", True] - outer_s["Zn", False]
zn_drop_check = zn_check[1] - zn_check[0]
assert abs(zn_check[0] - outer_s["Zn", False]) < 0.02
assert abs(zn_drop / zn_drop_check - 1) < 0.10, (zn_drop, zn_drop_check)

hg_drop = outer_s["Hg", False] - outer_s["Hg", True]
cd_drop = outer_s["Cd", False] - outer_s["Cd", True]
diff_rel = outer_s["Hg", True] - outer_s["Cd", True]
diff_nonrel = outer_s["Hg", False] - outer_s["Cd", False]
assert hg_drop > cd_drop > 0 and diff_rel < 0
assert abs(diff_nonrel) < 0.5 * abs(diff_rel)

# Rough measured gaps and round model parameters.
E_H, E_C = -0.3, 1.6
DELTA, E_P, EA, V = 1.0, 18.0, -10.0, 5.0
H2M = const.hbar ** 2 / (2 * const.m_e * const.e) * 1e20
P = np.sqrt(E_P * H2M)


def gamma6(es, coupling=V):
    return np.linalg.eigvalsh([[es, coupling], [coupling, EA]])[1]


def cation_level(gap, coupling=V):
    return gap - coupling ** 2 / (gap - EA)


es_h, es_c, es_star = (cation_level(g) for g in (E_H, E_C, 0.0))
assert abs(brentq(gamma6, -9, 5) - es_star) < 1e-9
vec = np.linalg.eigh([[es_h, V], [V, EA]])[1][:, 1]
weight = vec[0] ** 2
slope = (gamma6(es_h + 1e-4) - gamma6(es_h - 1e-4)) / 2e-4
assert abs(slope - weight) < 1e-6 and 0.5 < weight < 1

undone = {}
for coupling in (0.0, 2.5, 5.0, 7.5):
    start = cation_level(E_H, coupling)
    assert abs(gamma6(start, coupling) - E_H) < 1e-10
    undone[coupling] = gamma6(start + hg_drop, coupling)
    rise = undone[coupling] - E_H
    assert 0.5 * hg_drop <= rise <= hg_drop + 1e-9
    assert undone[coupling] > 0
assert 0.5 * hg_drop > abs(E_H)
cdte_shifted = gamma6(es_c + diff_rel)


def kane(gap, k):
    """Eight-band matrix in S, X, Y, Z times spin, Gamma8 at zero."""
    k = np.asarray(k, float)
    orbital = np.diag([gap] + [-DELTA / 3] * 3).astype(complex)
    orbital[0, 1:] = 1j * P * k
    orbital[1:, 0] = -1j * P * k
    h = np.kron(orbital + H2M * (k @ k) * np.eye(4), np.eye(2))
    pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
    for i in range(3):
        ang = np.zeros((4, 4), complex)
        a, b = (i + 1) % 3, (i + 2) % 3
        ang[1 + a, 1 + b], ang[1 + b, 1 + a] = -1j, 1j
        h += DELTA / 3 * np.kron(ang, pauli[i])
    return h


def bands(gap, k):
    return np.linalg.eigvalsh(kane(gap, k))


k_test = np.array([0.03, -0.02, 0.05])
k2 = k_test @ k_test
for gap in (E_H, E_C):
    cubic = np.poly([0, gap, -DELTA])
    cubic[2:] -= P ** 2 * k2 * np.array([1, 2 * DELTA / 3])
    roots = np.sort(np.repeat(np.append(np.roots(cubic).real, 0), 2))
    assert np.allclose(bands(gap, k_test) - H2M * k2, roots, atol=1e-8)

k_small = 3e-4


def inverse_mass(gap, index):
    rise = bands(gap, [0, 0, k_small])[index] - bands(gap, [0, 0, 0])[index]
    return rise / (H2M * k_small ** 2)


def g6_inverse_mass(gap):
    return 1 + E_P / 3 * (2 / gap + 1 / (gap + DELTA))


def light_inverse_mass(gap):
    return 1 - 2 * E_P / (3 * gap)


for gap, i_g6, i_light in ((E_C, 7, 2), (E_H, 3, 7)):
    assert abs(inverse_mass(gap, i_g6) / g6_inverse_mass(gap) - 1) < 2e-3
    assert abs(inverse_mass(gap, i_light) / light_inverse_mass(gap) - 1) < 2e-3
# Reversal of the interband curvature of Gamma6 ends at gap = -2 Delta/3.
for gap, sign in ((-0.60, -1), (-0.75, 1)):
    i_g6 = 3
    assert np.sign(inverse_mass(gap, i_g6) - 1) == sign

# Six electrons fill the lowest six of these eight states at Gamma.
filling_gap = {}
for gap in (E_H, E_C):
    e = bands(gap, [0, 0, 0])
    filling_gap[gap] = e[6] - e[5]
assert abs(filling_gap[E_H]) < 1e-12 and abs(filling_gap[E_C] - E_C) < 1e-12

x0 = -E_H / (E_C - E_H)


def alloy_bands(x, k):
    return np.linalg.eigvalsh((1 - x) * kane(E_H, k) + x * kane(E_C, k))


def zero_count(x):
    return int(np.sum(np.abs(alloy_bands(x, [0, 0, 0])) < 1e-9))


assert zero_count(x0) == 6
assert zero_count(x0 - 0.01) == 4 and zero_count(x0 + 0.01) == 4
cone = alloy_bands(x0, [0, 0, 1e-5])[7] / 1e-5
assert abs(cone / (np.sqrt(2 / 3) * P) - 1) < 1e-3
x1 = (es_star - es_h) / (es_c - es_h)
x1_search = brentq(lambda x: gamma6((1 - x) * es_h + x * es_c), 0, 1)
assert abs(x1 - x1_search) < 1e-9 and x1 > x0
x_range = [-(E_H + a) / (E_C + b - E_H - a)
           for a in (-0.05, 0.05) for b in (-0.05, 0.05)]
velocity = np.sqrt(2 / 3) * P * 1e-10 * const.e / const.hbar


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Free atoms, LDA")
for name, shell in (("Zn", "4s"), ("Cd", "5s"), ("Hg", "6s")):
    show(f"{name} {shell} nonrelativistic", outer_s[name, False], "eV")
    show(f"{name} {shell} Dirac", outer_s[name, True], "eV")
show("Zn 4s nonrelativistic, independent code", zn_check[0], "eV")
show("Zn 4s relativistic shift, Dirac", zn_drop, "eV")
show("Zn 4s relativistic shift, independent code", zn_drop_check, "eV")
show("Cd 5s relativistic lowering", cd_drop, "eV")
show("Hg 6s relativistic lowering", hg_drop, "eV")
show("Hg 6s minus Cd 5s, nonrelativistic", diff_nonrel, "eV")
show("Hg 6s minus Cd 5s, Dirac", diff_rel, "eV")
show("Te 5s Dirac", te_s, "eV")
show("Te 5p1/2 Dirac", te_p1, "eV")
show("Te 5p3/2 Dirac", te_p3, "eV")
print("Inputs: rough gaps and round model parameters")
show("HgTe signed gap (rough)", E_H, "eV", 1)
show("CdTe signed gap (rough)", E_C, "eV", 1)
show("Delta", DELTA, "eV", 1)
show("E_P", E_P, "eV", 1)
show("P", P, "eV Angstrom")
show("anion s level ea", EA, "eV", 1)
show("s-s coupling V", V, "eV", 1)
print("Cation s level and inversion, Gamma8 = 0")
show("effective es in HgTe", es_h, "eV")
show("effective es in CdTe", es_c, "eV")
show("critical es", es_star, "eV")
show("effective es difference HgTe minus CdTe", es_h - es_c, "eV")
show("cation weight of Gamma6 in HgTe", weight)
for coupling, gap in undone.items():
    show(f"HgTe gap, 6s lowering undone, V={coupling} eV", gap, "eV")
show("lower bound on that gap while es > ea", E_H + hg_drop / 2, "eV")
show("CdTe gap after atomic Cd-to-Hg s shift", cdte_shifted, "eV")
print("Kane bands")
show("CdTe Gamma6 mass", 1 / g6_inverse_mass(E_C), "m_e", 4)
show("CdTe light Gamma8 mass", 1 / light_inverse_mass(E_C), "m_e", 4)
show("HgTe Gamma6 mass", 1 / g6_inverse_mass(E_H), "m_e", 4)
show("HgTe light Gamma8 mass", 1 / light_inverse_mass(E_H), "m_e", 4)
show("HgTe gap at Gamma between filled and empty", abs(filling_gap[E_H]), "eV")
print("Alloy Hg(1-x)Cd(x)Te")
show("x0, linear gap", x0, "", 4)
show("smallest x0 for gap errors of 0.05 eV", min(x_range), "", 4)
show("largest x0 for gap errors of 0.05 eV", max(x_range), "", 4)
show("x1, linear cation s level", x1, "", 4)
print(f"degenerate states at x0: {zero_count(x0)}")
show("slope sqrt(2/3) P at x0", np.sqrt(2 / 3) * P, "eV Angstrom")
show("velocity at x0", velocity / 1e6, "10^6 m/s")
print("finished without a failed check")
```

Output:

```
Free atoms, LDA
Zn 4s nonrelativistic: -6.061 eV
Zn 4s Dirac: -6.219 eV
Cd 5s nonrelativistic: -5.558 eV
Cd 5s Dirac: -5.955 eV
Hg 6s nonrelativistic: -5.582 eV
Hg 6s Dirac: -7.139 eV
Zn 4s nonrelativistic, independent code: -6.062 eV
Zn 4s relativistic shift, Dirac: -0.158 eV
Zn 4s relativistic shift, independent code: -0.155 eV
Cd 5s relativistic lowering: 0.398 eV
Hg 6s relativistic lowering: 1.557 eV
Hg 6s minus Cd 5s, nonrelativistic: -0.024 eV
Hg 6s minus Cd 5s, Dirac: -1.183 eV
Te 5s Dirac: -15.342 eV
Te 5p1/2 Dirac: -6.679 eV
Te 5p3/2 Dirac: -5.858 eV
Inputs: rough gaps and round model parameters
HgTe signed gap (rough): -0.3 eV
CdTe signed gap (rough): 1.6 eV
Delta: 1.0 eV
E_P: 18.0 eV
P: 8.281 eV Angstrom
anion s level ea: -10.0 eV
s-s coupling V: 5.0 eV
Cation s level and inversion, Gamma8 = 0
effective es in HgTe: -2.877 eV
effective es in CdTe: -0.555 eV
critical es: -2.500 eV
effective es difference HgTe minus CdTe: -2.322 eV
cation weight of Gamma6 in HgTe: 0.790
HgTe gap, 6s lowering undone, V=0.0 eV: 1.257 eV
HgTe gap, 6s lowering undone, V=2.5 eV: 1.172 eV
HgTe gap, 6s lowering undone, V=5.0 eV: 0.960 eV
HgTe gap, 6s lowering undone, V=7.5 eV: 0.710 eV
lower bound on that gap while es > ea: 0.478 eV
CdTe gap after atomic Cd-to-Hg s shift: 0.616 eV
Kane bands
CdTe Gamma6 mass: 0.0925 m_e
CdTe light Gamma8 mass: -0.1538 m_e
HgTe Gamma6 mass: -0.0329 m_e
HgTe light Gamma8 mass: 0.0244 m_e
HgTe gap at Gamma between filled and empty: 0.000 eV
Alloy Hg(1-x)Cd(x)Te
x0, linear gap: 0.1579
smallest x0 for gap errors of 0.05 eV: 0.1316
largest x0 for gap errors of 0.05 eV: 0.1842
x1, linear cation s level: 0.1625
degenerate states at x0: 6
slope sqrt(2/3) P at x0: 6.762 eV Angstrom
velocity at x0: 1.027 10^6 m/s
finished without a failed check
```
